# Random telegraph noise: trap occupancy, spectral corner and energy level

## Problem

The drain current of a small n-channel silicon transistor jumps at random between two values. One electron trap in the gate oxide causes the jumps: the current is high while the trap is empty and lower by $\Delta I$ while it holds an electron. The trap stays empty for a mean time $\tau_c=3$ ms before it captures an electron. It then stays occupied for a mean time $\tau_e=1$ ms before it emits the electron.

Find

1. the mean occupancy $p$ of the trap;
2. the corner frequency $f_c$ of the current-noise spectrum, at which the spectral density has fallen to half its low-frequency plateau;
3. the trap level $E_T$ relative to the Fermi level $E_F$.

Take $T=300$ K, so that $k_BT=25.852$ meV, and $\Delta I=10$ nA. The trap is nondegenerate: it has one empty and one occupied microstate. Switching has constant probability per unit time in each state, and the trap exchanges electrons with the channel alone. $E_F$ is the electron quasi-Fermi level in the channel next to the trap. $E_T$ is the level at which the charge state changes, at the gate bias of the measurement and with the lattice relaxed in each state. Frequencies are ordinary frequencies in Hz, and the spectrum is one-sided: its integral over positive $f$ is the variance of the current.

## Hints

**Hint 1.** Count the time spent in each state over many cycles. This needs no assumption about how the dwell times are distributed.

**Hint 2.** Suppose the trap is known to be occupied at time zero. Write a rate equation for the probability that it is occupied at a later time. Both switching processes help to erase the memory of the initial state.

**Hint 3.** The spectrum is the cosine transform of the current's autocovariance. Watch the factor $2\pi$ between angular and ordinary frequency.

**Hint 4.** Capture needs an electron in a channel state; emission needs a vacancy there. Compare the two processes for one channel state before summing over all of them.

**Hint 5.** Fix the sign of the energy beforehand: is the trap more often full or empty?

## Solution

### 1. Occupancy

After $N$ cycles, with $N$ large, the trap has been occupied for a total time $N\tau_e$ out of $N(\tau_c+\tau_e)$. Hence

$$p=\frac{\tau_e}{\tau_c+\tau_e}=\frac{1\ \text{ms}}{3\ \text{ms}+1\ \text{ms}}=0.25 .$$

The subscripts name the event that ends each interval: $\tau_c$ is the wait for capture, spent empty, and $\tau_e$ the wait for emission, spent occupied. Exchanging them would give 0.75.

### 2. Relaxation and spectral corner

Let $P(t)$ be the probability that the trap is occupied at time $t$. An empty trap captures at the rate $1/\tau_c$ and an occupied one emits at the rate $1/\tau_e$, because a constant rate is the inverse of the mean waiting time. Therefore

$$\frac{dP}{dt}=\frac{1-P}{\tau_c}-\frac{P}{\tau_e}
=\frac1{\tau_c}-\left(\frac1{\tau_c}+\frac1{\tau_e}\right)P .$$

Define

$$\frac1\tau=\frac1{\tau_c}+\frac1{\tau_e},\qquad
\tau=\frac{\tau_c\tau_e}{\tau_c+\tau_e}=\frac{3\times1}{4}\ \text{ms}=0.75\ \text{ms}.$$

The stationary solution is $P=\tau/\tau_c=\tau_e/(\tau_c+\tau_e)=p$, in agreement with part 1. Subtracting it leaves $d(P-p)/dt=-(P-p)/\tau$. If the trap is occupied at $t=0$, then $P(0)=1$ and

$$P(t)=p+(1-p)e^{-t/\tau}.$$

The rates add, so $\tau$ is shorter than either dwell time.

Now let $n(t)$ be 1 when the trap is occupied and 0 when it is empty. The current is $I(t)=I_0-\Delta I\,n(t)$. The constant $I_0$ drops out of the autocovariance, and the minus sign enters twice and disappears:

$$C(t)=\Delta I^2\left[\langle n(0)n(t)\rangle-p^2\right].$$

The product $n(0)n(t)$ is 1 when the trap is occupied at both times and 0 otherwise. Its mean is the probability $p$ of being occupied at the start times the conditional probability $P(t)$:

$$C(t)=\Delta I^2\left[p^2+p(1-p)e^{-t/\tau}-p^2\right]
=\Delta I^2p(1-p)e^{-t/\tau},\qquad t\ge0 .$$

The autocovariance is even in $t$. Folding negative times onto positive ones gives a factor 2, and folding negative frequencies onto positive ones gives another. The one-sided spectrum is thus

$$S(f)=4\int_0^\infty C(t)\cos(2\pi ft)\,dt .$$

With $\omega=2\pi f$, the integral follows from

$$\int_0^\infty e^{-t/\tau}\cos\omega t\,dt
=\operatorname{Re}\frac{1}{1/\tau-i\omega}
=\frac{1/\tau}{1/\tau^2+\omega^2}
=\frac{\tau}{1+\omega^2\tau^2},$$

so that

$$S(f)=\frac{4\Delta I^2p(1-p)\tau}{1+(2\pi f\tau)^2}.$$

This is a Lorentzian. It falls to half its plateau when $2\pi f\tau=1$:

$$f_c=\frac1{2\pi\tau}=\frac{1}{2\pi\,(0.75\times10^{-3}\ \text{s})}=212.2\ \text{Hz}.$$

The factor 4 can be checked by integrating over frequency. With $x=2\pi f\tau$ and $df=dx/(2\pi\tau)$,

$$\int_0^\infty S\,df=\frac{4\Delta I^2p(1-p)}{2\pi}\int_0^\infty\frac{dx}{1+x^2}
=\frac{4\Delta I^2p(1-p)}{2\pi}\,\frac{\pi}{2}=\Delta I^2p(1-p),$$

which is the variance of a two-valued current. Here $p(1-p)=0.1875$, so the rms noise is $10\ \text{nA}\times\sqrt{0.1875}=4.33$ nA. The plateau is

$$S(0)=4(10^{-8}\ \text{A})^2(0.1875)(0.75\times10^{-3}\ \text{s})
=5.625\times10^{-20}\ \text{A}^2/\text{Hz},$$

and $S(f_c)=2.813\times10^{-20}\ \text{A}^2/\text{Hz}$. The step height sets the vertical scale and has no influence on $f_c$.

Adding the dwell times instead of the rates would put the corner at $1/[2\pi(\tau_c+\tau_e)]=39.8$ Hz. A simulated record of 100 000 cycles with exponentially distributed dwell times decides between the two. Its spectrum, computed directly from the record, reaches half power at 213.4 Hz, and its occupancy is 0.2498.

**What the spectrum assumes.** Constant switching rates mean exponential dwell times. Suppose instead that the means are unchanged but the dwell times are more regular, with variances $\sigma_c^2$ (empty) and $\sigma_e^2$ (occupied), and are independent of one another. The occupancy stays at 0.25. The low-frequency noise changes, as the following count shows.

In one cycle with empty time $u$ and occupied time $v$, the occupied time exceeds its expected share by $v-p(u+v)=(1-p)v-pu$. This excess has mean zero and variance $(1-p)^2\sigma_e^2+p^2\sigma_c^2$. A long record of length $L$ contains about $L/(\tau_c+\tau_e)$ cycles, so the variance of the total occupied time is that number times the variance per cycle. The same variance is also $2L\int_0^\infty C\,dt/\Delta I^2=L\,S(0)/(2\Delta I^2)$. Equating the two,

$$\frac{S(0)}{\Delta I^2}=\frac{2\left[(1-p)^2\sigma_e^2+p^2\sigma_c^2\right]}{\tau_c+\tau_e}.$$

For exponential times the standard deviation equals the mean. The bracket is then $0.5625+0.5625=1.125\ \text{ms}^2$, which returns $S(0)/\Delta I^2=0.5625$ ms as before. Gamma-distributed times of shape 4 have variances four times smaller, so the formula predicts one quarter of the plateau. A simulation with such times gives 0.255 of the Lorentzian power, averaged between 1 and 30 Hz, and an occupancy of 0.2501. The variance $\Delta I^2p(1-p)$ is unchanged, so a spectrum with a quarter of the plateau cannot be the Lorentzian found above. The mean times alone fix the occupancy, while the derivation of the Lorentzian and its corner used the exponential law. The converse does not hold: the spectrum fixes only one combination of the two dwell-time distributions, and certain non-exponential pairs with the same means give the same Lorentzian. A Lorentzian spectrum therefore does not prove that the dwell times are exponential.

### 3. Trap level

The trap is empty three quarters of the time. A nondegenerate level that is less than half full lies above the Fermi level, so the answer must be positive. Its size follows from the ratio of the emission and capture rates.

Consider one channel state of energy $E$. Its Fermi occupation is $F=1/[1+e^{(E-E_F)/k_BT}]$. Capture from it carries the factor $F$ and emission into it the factor $1-F$, with

$$\frac{1-F}{F}=e^{(E-E_F)/k_BT}.$$

The energy difference between $E$ and $E_T$ is supplied or taken up by the lattice. Describe the lattice around the trap by one classical coordinate $q$, scaled to unit stiffness, whose equilibrium position moves from 0 to $d$ when the trap fills. The total energies before and after capture are

$$U_0=E+\tfrac12q^2,\qquad U_1=E_T+\tfrac12(q-d)^2 .$$

The electron can transfer where these are equal. Expanding the square in $U_1$ and cancelling $\tfrac12q^2$ gives the crossing point $q^*$:

$$q^*d=E_T-E+\lambda,\qquad \lambda=\tfrac12d^2 ,$$

where $\lambda$ is the relaxation energy. The thermal probability density of finding the lattice at $q^*$ is proportional to $e^{-q^{*2}/2k_BT}$ for the empty trap and to $e^{-(q^*-d)^2/2k_BT}$ for the occupied one, with the same normalization because the stiffness is the same. The ratio of the emission weight to the capture weight is

$$\exp\frac{q^{*2}-(q^*-d)^2}{2k_BT}
=\exp\frac{2q^*d-d^2}{2k_BT}
=\exp\frac{q^*d-\lambda}{k_BT}
=e^{(E_T-E)/k_BT}.$$

The electronic coupling is the same in both directions and cancels. Multiplying the two ratios removes $E$:

$$\frac{\text{emission into the state}}{\text{capture from the state}}
=e^{(E-E_F)/k_BT}\,e^{(E_T-E)/k_BT}=e^{(E_T-E_F)/k_BT}.$$

Every channel state gives the same ratio, so the summed rates $k_e$ and $k_c$ have it too. Neither the density of states nor $\lambda$ matters, although both affect the individual rates. The channel may also be degenerate, since $F$ was never replaced by a Boltzmann factor.

For the nondegenerate trap $1/\tau_c=k_c$ and $1/\tau_e=k_e$. Hence $\tau_c/\tau_e=k_e/k_c$ and

$$E_T-E_F=k_BT\ln\frac{\tau_c}{\tau_e}
=25.852\ \text{meV}\times\ln3=25.852\times1.0986\ \text{meV}=28.4\ \text{meV}.$$

The level lies 28.4 meV above the local Fermi level, as the sign argument required.

The rate argument was tested by numerical integration over a channel with constant density of states and $\lambda=0.60$ eV. The band edge was placed first 50 meV below $E_F$ (degenerate) and then 100 meV above it (nondegenerate). With the level at $k_BT\ln3$, the ratio $k_e/k_c$ equalled 3 to within $10^{-6}$ in both cases.

Equilibrium statistics give the same relation without the lattice model. If the empty and occupied trap have partition functions $Z_0$ and $Z_1$, then $p/(1-p)=(Z_1/Z_0)e^{E_F/k_BT}$. Defining $E_T=-k_BT\ln(Z_1/Z_0)$ for the nondegenerate trap gives $(1-p)/p=e^{(E_T-E_F)/k_BT}$, and $(1-p)/p=\tau_c/\tau_e$ by part 1. In general $E_T$ is therefore a free-energy difference, which may itself depend on temperature.

### Reading the three results

For equal dwell times the formulas give $p=1/2$ and $E_T=E_F$. For $\tau_e\ll\tau_c$ the trap is almost always empty, $\tau$ approaches $\tau_e$, and the corner measures the emission rate alone.

Interchanging the two times replaces $p$ by $1-p$ but leaves $p(1-p)$ and $\tau$ unchanged. The spectrum is then identical, while the level moves to 28.4 meV below $E_F$. The spectrum cannot tell these cases apart. The time record can, provided one knows which current value belongs to the empty trap.

**Finite records.** The mean of $N$ independent exponential times has relative standard error $1/\sqrt N$. The errors of $\ln\tau_c$ and $\ln\tau_e$ add in quadrature, so $\ln(\tau_c/\tau_e)$ has standard error $\sqrt{2/N}$ for large $N$. For $N=1000$ cycles, about 4 s of data, the level is uncertain by $25.852\times\sqrt{0.002}=1.16$ meV. Writing $p=1/(1+R)$ with $R=\tau_c/\tau_e$ gives $|dp/d\ln R|=R/(1+R)^2=p(1-p)$, so the occupancy error is $0.1875\sqrt{0.002}=0.0084$. The corner is a sum of two rates, each with relative error $1/\sqrt N$, and its standard error is

$$\delta f_c=\frac{1}{2\pi\sqrt N}\sqrt{\frac1{\tau_c^2}+\frac1{\tau_e^2}}=5.3\ \text{Hz}.$$

### Comparison with a real transistor

The numbers are meant for a small silicon transistor with a 2 nm SiO$_2$ gate oxide and a trap 0.5 nm from the channel. These lengths, the 10 nA step and the drain bias used below are rough typical values. Millisecond dwell times are plausible, but traps in real oxides cover many decades of time. A real device may also have several active traps, or one trap with additional internal states; the two-level analysis then does not apply as it stands. The following estimates give the size of some other effects.

*Gate bias.* The level belongs to one gate voltage. Suppose the voltage drifts upward by 10 mV. If the whole change falls across the oxide, the trap feels the fraction $0.5/2.0$ of it, and $E_T-E_F$ falls by 2.5 meV. If the whole change goes into the surface potential, it falls by 10 meV. A real device lies between these limits: near the second below threshold, and closer to the first well above it. With an oxide as thin as 2 nm, the finite thickness of the inversion layer keeps the surface potential moving, and the shift is still roughly 3 to 4 meV in strong inversion.

*Temperature.* If $E_T-E_F$ were held at 28.4 meV while the device warmed to 358 K, the occupancy would rise from 0.25 to 0.285. In a device at fixed gate voltage, $E_T-E_F$ generally changes as well, so this number isolates the thermal factor.

*Exchange with the gate.* The trap is 0.5 nm from the channel and 1.5 nm from the gate. For a rectangular barrier of 3.1 eV and a tunnelling mass of 0.4 electron masses, the amplitude decays at $\kappa=5.70\ \text{nm}^{-1}$. With equal prefactors, the ratio of gate to channel tunnelling is $e^{-2\kappa(1.5-0.5)\,\text{nm}}\approx10^{-5}$. This compares the tunnelling factors alone, and does not by itself justify a single reservoir. A positive gate voltage puts empty gate states below the trap level. Emission into them releases energy to the lattice, which can lower the thermal barrier and speed up this path by several orders of magnitude. A trap this close to the channel has millisecond dwell times only if the thermal barrier is large, which in the lattice model means a relaxation energy of roughly 1 to 2 eV, well above the 0.60 eV of the rate test. Lowering so large a barrier can outweigh the tunnelling ratio, and at gate voltages of order 1 V or more emission to the gate may rival or exceed emission to the channel. Exchange with the channel alone is therefore an assumption of the problem, safest at low gate voltage. For a trap in the middle of the oxide the same estimate gives a ratio of one. The gate and channel have different Fermi levels under bias, and the energy formula then fails.

## Variation 1: a trap with spin

*The measured times are the same, but the trap has spin states. Where is the level?*

Let $k_c$ and $k_e$ now be the rates for one spin channel, with $k_e/k_c=e^{(E_T-E_F)/k_BT}$ as before. Here $E_T$ is the level without spin entropy: the numbers of spin states are counted separately and are not absorbed into $E_T$.

**Empty singlet, occupied doublet.** The empty trap can accept an electron of either spin, so $1/\tau_c=2k_c$. The captured electron leaves with its own spin, so $1/\tau_e=k_e$. Then

$$\frac{\tau_c}{\tau_e}=\frac{k_e}{2k_c}=\frac12e^{(E_T-E_F)/k_BT}
\quad\Rightarrow\quad E_T-E_F=k_BT\ln6=46.3\ \text{meV}.$$

**Empty doublet, occupied singlet.** Here the "empty" trap already holds one unpaired electron. The second must have the opposite spin, so $1/\tau_c=k_c$. Either electron of the pair can leave, so $1/\tau_e=2k_e$. Then

$$\frac{\tau_c}{\tau_e}=\frac{2k_e}{k_c}=2e^{(E_T-E_F)/k_BT}
\quad\Rightarrow\quad E_T-E_F=k_BT\ln\tfrac32=10.5\ \text{meV}.$$

Both cases are contained in

$$E_T-E_F=k_BT\ln\left(\frac{g_1}{g_0}\frac{\tau_c}{\tau_e}\right),$$

where $g_0$ and $g_1$ count the empty and occupied microstates. Spin shifts the inferred level by $k_BT\ln2=17.9$ meV upward or downward, many times the statistical error of a 1000-cycle record. The occupancy and the corner do not change, because they depend on the total switching rates, which are what was measured. Stationary solutions of the three-state rate equations, with the levels placed at these two energies, return the occupancy 0.25 to within $10^{-6}$.

## Variation 2: the level relative to the source

*A drain bias of 50 mV is applied, and the same dwell times are measured at this bias. Where is the nondegenerate level relative to the Fermi level of the source?*

The electron quasi-Fermi level falls from source to drain. Where the channel quasi-Fermi potential has risen by $V$ above the source,

$$E_{F,\text{local}}=E_{F,\text{source}}-eV ,$$

with $e>0$ the elementary charge. The dwell times fix the distance to the local level, provided the electrons near the trap are still distributed thermally at the lattice temperature. Hence

$$E_T-E_{F,\text{source}}=(E_T-E_{F,\text{local}})-eV=28.4\ \text{meV}-eV .$$

A trap next to the source gives 28.4 meV. At half the potential drop the result is $28.4-25.0=3.4$ meV, and at the drain end it is $28.4-50.0=-21.6$ meV. The level can thus lie below the source Fermi level although the trap is mostly empty, because its occupation follows the local electrons. Unless the trap's position along the channel is known, the level relative to the source is uncertain by up to the full 50 meV. The uncertainty equals $e$ times the drain bias, so the bias must be reduced to about 1 mV before it drops below the statistical error of a 1000-cycle record. A small bias also protects the assumption of thermal electrons, which is doubtful when 50 mV falls over only a few tens of nanometres, a field above 10 kV/cm.

The main values are collected in the numerical output below.

## Computed values

```
mean empty time = 3.000 ms
mean occupied time = 1.000 ms
temperature = 300.0 K
thermal energy kT = 25.852 meV
occupancy = 0.2500
relaxation time = 0.7500 ms
corner frequency = 212.21 Hz
corner if the two times were wrongly added = 39.79 Hz
ln(tau_c/tau_e) = 1.09861
E_T - E_F, nondegenerate = 28.40 meV
E_T - E_F, empty 1 / occupied 2 states = 46.32 meV
E_T - E_F, empty 2 / occupied 1 states = 10.48 meV
spin shift kT ln 2 = 17.92 meV
current step = 10.0 nA
variance/dI^2 = 0.1875
rms current noise = 4.330 nA
plateau S(0)/dI^2 = 5.6250e-04 1/Hz
plateau S(0) = 5.625e-20 A^2/Hz
S(corner) = 2.813e-20 A^2/Hz
simulated cycles = 100000
simulated occupancy = 0.2498
simulated variance/dI^2 = 0.1874
simulated half-power frequency = 213.4 Hz
regular dwell times (gamma shape 4): occupancy = 0.2501
regular dwell times: low-f power / Lorentzian = 0.255
lattice relaxation energy in rate test = 0.60 eV
observed cycles in finite record = 1000
mean length of that record = 4.00 s
standard error of occupancy = 0.0084
standard error of corner = 5.31 Hz
standard error of level = 1.16 meV
drain bias = 50.0 mV
E_T - E_F(source), trap at half the potential drop = 3.40 meV
E_T - E_F(source), trap at drain end = -21.60 meV
oxide thickness = 2.00 nm; trap depth = 0.50 nm
gate voltage drift = 10.0 mV
level shift, drift all across oxide = -2.50 meV
level shift, drift all in surface potential = -10.00 meV
occupancy at 358 K, E_T - E_F held fixed = 0.2848
tunnel barrier = 3.1 eV; mass = 0.4 m_e
tunnel decay constant = 5.70 1/nm
gate/channel tunnelling ratio, rough = 1.1e-05
```
